# Why hafnia has a larger band gap than titania: verification in Python

```python
"""Why hafnia (HfO2) has a larger gap than titania (TiO2).

Result under test: with O 2p level 0, cation d level delta and p-d hopping T(k),
    gap = delta/2 + sqrt(delta**2/4 + Vmin**2),
Vmin = smallest singular value of T(k) over k, taken here on a 4x4x4 grid, which
can only overestimate it. With p-d hopping alone, hybridisation of the lowest
conduction state is zero or small, so the higher Hf d level makes the gap larger.
Once direct O-O and M-M hopping is included, p-d hybridisation also changes the
gaps by some tenths of an eV, but the d level remains the main cause.
Lengths in nm, energies in eV. Lattice data and hoppings are rough typical values.
The d-level order is tested with Hartree-Fock ions and Ewald lattice sums.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import erfc
from pyscf import gto, scf

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
HARTREE = const.physical_constants["Hartree energy in eV"][0]


# ---------- crystals: lattice rows, fractional cation and oxygen sites ----------
def rutile():
    a, c, u = 0.459, 0.296, 0.305
    metal = [[0, 0, 0], [.5, .5, .5]]
    oxygen = [[u, u, 0], [-u, -u, 0], [.5 + u, .5 - u, .5], [.5 - u, .5 + u, .5]]
    return np.diag([a, a, c]), np.array(metal, float), np.array(oxygen, float)


def monoclinic():
    a, b, c, beta = 0.512, 0.517, 0.529, np.radians(99.2)
    lattice = np.array([[a, 0, 0], [0, b, 0],
                        [c * np.cos(beta), 0, c * np.sin(beta)]])

    def orbit(x, y, z):
        return [[x, y, z], [-x, -y, -z], [-x, y + .5, .5 - z], [x, .5 - y, z + .5]]
    metal = orbit(0.276, 0.040, 0.208)
    oxygen = orbit(0.070, 0.332, 0.345) + orbit(0.450, 0.757, 0.479)
    return lattice, np.array(metal) % 1, np.array(oxygen) % 1


def fluorite():
    a = 0.508
    lattice = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
    return lattice, np.zeros((1, 3)), np.array([[.25] * 3, [.75] * 3])


# ---------- hopping matrices from bond directions ----------
r2, r6 = np.sqrt(2), np.sqrt(6)
D_TENSORS = np.array([
    [[0, 1, 0], [1, 0, 0], [0, 0, 0]], [[0, 0, 1], [0, 0, 0], [1, 0, 0]],
    [[0, 0, 0], [0, 0, 1], [0, 1, 0]], [[1, 0, 0], [0, -1, 0], [0, 0, 0]],
    [[-r2 / r6, 0, 0], [0, -r2 / r6, 0], [0, 0, 2 * r2 / r6]]]) / r2


def d_components(n):
    """Sigma amplitude and pi vector of the five d orbitals about direction n."""
    qn = D_TENSORS @ n
    along = qn @ n
    return np.sqrt(1.5) * along, r2 * (qn - np.outer(along, n))


def pd_hop(vec, par):
    r = np.linalg.norm(vec)
    n = vec / r
    sig, pi = d_components(n)
    scale = (par["pd_length"] / r) ** 3.5
    return scale * (par["pd_sigma"] * np.outer(sig, n) + par["pd_pi"] * pi)


def dd_hop(vec, par):
    r = np.linalg.norm(vec)
    sig, pi = d_components(vec / r)
    strength = par["dd_sigma"] * (par["dd_length"] / r) ** 5
    return strength * (np.outer(sig, sig) - 0.5 * pi @ pi.T)


def pp_hop(vec, par):
    r = np.linalg.norm(vec)
    nn = np.outer(vec, vec) / r**2
    return (0.28 / r) ** 2 * (par["pp_sigma"] * nn + par["pp_pi"] * (np.eye(3) - nn))


def find_bonds(lattice, first, second, cutoff, hop, par):
    found = []
    for cell in itertools.product(range(-2, 3), repeat=3):
        for i, x in enumerate(first):
            for j, y in enumerate(second):
                vec = (y + np.array(cell) - x) @ lattice
                if 1e-6 < np.linalg.norm(vec) < cutoff:
                    found.append((i, j, np.array(cell), hop(vec, par)))
    return found


def bloch(bonds, k, n_first, n_second):
    rows, cols = bonds[0][3].shape
    out = np.zeros((rows * n_first, cols * n_second), complex)
    for i, j, cell, mat in bonds:
        out[rows*i:rows*(i+1), cols*j:cols*(j+1)] += mat * np.exp(2j*np.pi*(k @ cell))
    return out


KPOINTS = [np.array(k) / 4 for k in itertools.product(range(4), repeat=3)]


class Oxide:
    def __init__(self, crystal, par):
        self.lattice, self.metal, self.oxygen = crystal
        self.nm, self.no = len(self.metal), len(self.oxygen)
        lat, met, oxy = crystal
        self.pd = find_bonds(lat, met, oxy, 0.28, pd_hop, par)
        dd = find_bonds(lat, met, met, 0.41, dd_hop, par)
        pp = find_bonds(lat, oxy, oxy, 0.32, pp_hop, par)
        self.tk = [bloch(self.pd, k, self.nm, self.no) for k in KPOINTS]
        self.ddk = [bloch(dd, k, self.nm, self.nm) for k in KPOINTS]
        self.ppk = [bloch(pp, k, self.no, self.no) for k in KPOINTS]
        self.singular = np.array([np.linalg.svd(t, compute_uv=False) for t in self.tk])

    def gap(self, delta, pd_scale=1.0, use_pp=0, use_dd=0):
        """Gap by diagonalising the whole Hamiltonian; 3 bands per O are filled."""
        top, bottom = -np.inf, np.inf
        filled = 3 * self.no
        for t, dd, pp in zip(self.tk, self.ddk, self.ppk):
            h = np.block([[use_pp * pp, pd_scale * t.conj().T],
                          [pd_scale * t, delta * np.eye(5 * self.nm) + use_dd * dd]])
            assert np.allclose(h, h.conj().T, atol=1e-10)
            levels = np.linalg.eigvalsh(h)
            top, bottom = max(top, levels[filled-1]), min(bottom, levels[filled])
        return bottom - top


def upper_level(delta, v):
    return delta / 2 + np.sqrt(delta**2 / 4 + v**2)


# ---------- Ewald potentials ----------
def site_step(crystal, width_factor):
    """Mean electron energy at the cations minus the mean at all oxygen sites,
    for charges +4 and -2."""
    lattice, metal, oxygen = crystal
    sites = np.vstack([metal, oxygen]) @ lattice
    charge = np.array([4.0] * len(metal) + [-2.0] * len(oxygen))
    volume = abs(np.linalg.det(lattice))
    eta = width_factor * np.sqrt(np.pi) / volume ** (1 / 3)
    cells = np.array(list(itertools.product(range(-5, 6), repeat=3)))
    shifts = cells @ lattice
    waves = cells @ (2 * np.pi * np.linalg.inv(lattice).T)
    waves = waves[np.any(cells != 0, axis=1)]
    g2 = np.sum(waves**2, axis=1)
    kernel = 4 * np.pi / volume * np.exp(-g2 / (4 * eta**2)) / g2
    phi = -2 * eta / np.sqrt(np.pi) * charge
    for i, x in enumerate(sites):
        for y, q in zip(sites, charge):
            r = np.linalg.norm(y + shifts - x, axis=1)
            r = r[r > 1e-8]
            phi[i] += q * np.sum(erfc(eta * r) / r)
            phi[i] += q * np.sum(kernel * np.cos(waves @ (x - y)))
    return -COULOMB * (phi[:len(metal)].mean() - phi[len(metal):].mean())


# ---------- free-ion d levels ----------
def ion_d_level(symbol):
    """Empty d level of M4+, and energy E(M3+, d1) - E(M4+)."""
    options = dict(atom=symbol + " 0 0 0", basis="def2-tzvp", verbose=0)
    if symbol == "Hf":
        options["ecp"] = "def2-tzvp"
    mol = gto.M(charge=4, spin=0, **options)
    closed = scf.RHF(mol)
    closed.conv_tol = 1e-10
    e4 = closed.kernel()
    assert closed.converged
    is_d = np.array(["d" in label[2] for label in mol.ao_labels(fmt=False)])
    c2 = closed.mo_coeff**2
    d_share = c2[is_d].sum(axis=0) / c2.sum(axis=0)
    empty_d = np.where((closed.mo_occ == 0) & (d_share > 0.99))[0][:5]
    energies = closed.mo_energy[empty_d] * HARTREE
    assert np.ptp(energies) < 1e-3          # a free ion has five equal d levels
    occupied = closed.mo_coeff[:, closed.mo_occ > 0]
    extra = closed.mo_coeff[:, empty_d[0]]
    beta = occupied @ occupied.T
    mol3 = gto.M(charge=3, spin=1, **options)
    opened = scf.UHF(mol3)
    opened.max_cycle = 200
    e3 = opened.kernel(np.array([beta + np.outer(extra, extra), beta]))
    assert opened.converged
    return energies[0], (e3 - e4) * HARTREE


# ---------- rough inputs ----------
common = dict(pp_sigma=0.5, pp_pi=-0.1)
ti_par = dict(common, pd_sigma=-2.2, pd_pi=1.1, pd_length=0.195,
              dd_sigma=-0.4, dd_length=0.296)
hf_par = dict(common, pd_sigma=-2.4, pd_pi=1.2, pd_length=0.212,
              dd_sigma=-0.5, dd_length=0.345)
delta_ti, delta_hf = 4.0, 6.5
spin_orbit_hf, gap_slope, temperature = 0.2, 0.5e-3, 300.0

titania = Oxide(rutile(), ti_par)
hafnia = Oxide(monoclinic(), hf_par)
cubic = Oxide(fluorite(), hf_par)
for oxide, neighbours in ((titania, 6), (hafnia, 7), (cubic, 8)):
    assert len(oxide.pd) == neighbours * oxide.nm

print("INPUTS (rough)")
for name, par, delta in (("TiO2", ti_par, delta_ti), ("HfO2", hf_par, delta_hf)):
    print(f"{name} delta = {delta:.2f} eV")
    print(f"{name} pd sigma, pi = {par['pd_sigma']:.2f}, {par['pd_pi']:.2f} eV"
          f" at {par['pd_length']:.3f} nm")
    print(f"{name} dd sigma = {par['dd_sigma']:.2f} eV at {par['dd_length']:.3f} nm")
print(f"O-O pp sigma, pi = {common['pp_sigma']:.2f}, {common['pp_pi']:.2f} eV at 0.280 nm")

# ---------- gap formula, average coupling and admixture ----------
print("P-D MODEL")
results = {}
for name, oxide, delta in (("TiO2", titania, delta_ti), ("HfO2", hafnia, delta_hf),
                           ("cubic HfO2", cubic, delta_hf)):
    vmin = oxide.singular.min()
    gap = oxide.gap(delta)
    assert abs(gap - upper_level(delta, vmin)) < 1e-8
    mean_v2 = np.mean(oxide.singular**2)
    bond_v2 = sum(np.sum(b[3]**2) for b in oxide.pd) / (5 * oxide.nm)
    assert abs(mean_v2 - bond_v2) < 1e-8
    # each bond carries sigma^2 + 2 pi^2, whatever its direction
    par = ti_par if name == "TiO2" else hf_par
    lengths = [np.linalg.norm((oxide.oxygen[j] + c - oxide.metal[i]) @ oxide.lattice)
               for i, j, c, _ in oxide.pd]
    law_v2 = sum((par["pd_length"] / r)**7 for r in lengths) * (
        par["pd_sigma"]**2 + 2 * par["pd_pi"]**2) / (5 * oxide.nm)
    assert abs(mean_v2 - law_v2) < 1e-8
    vrms = np.sqrt(mean_v2)
    lift = np.mean(upper_level(delta, oxide.singular)) - delta
    admix = np.mean(0.5 * (1 - delta / np.sqrt(delta**2 + 4 * oxide.singular**2)))
    results[name] = dict(vmin=vmin, gap=gap, vrms=vrms, lift=lift, admix=admix)
    print(f"{name}: mean bond length = {np.mean(lengths):.4f} nm")
    print(f"{name}: V_min = {vmin:.4f} eV, V_rms = {vrms:.3f} eV")
    print(f"{name}: gap = {gap:.4f} eV, edge lift = {gap - delta:.4f} eV")
    print(f"{name}: mean lift = {lift:.3f} eV, mean O weight = {admix:.3f}")

ti, hf = results["TiO2"], results["HfO2"]
assert hf["gap"] > ti["gap"]
assert hf["vrms"] > ti["vrms"] and hf["admix"] < ti["admix"]
assert hf["vmin"] > 1e-3                     # no inversion centre at Hf

for name, oxide in (("TiO2", titania), ("cubic HfO2", cubic)):
    unmixed = int(np.sum(oxide.singular[0] < 1e-9))
    assert unmixed >= 5 * oxide.nm - 3 * oxide.no // 2 > 0
    print(f"{name}: unmixed d states at k=0 = {unmixed} of {5 * oxide.nm}")

# ---------- two-level slopes and the misleading average-coupling gap ----------
for name, delta in (("TiO2", delta_ti), ("HfO2", delta_hf)):
    v, step = results[name]["vrms"], 1e-4

    def top_level(d, c):
        return np.linalg.eigvalsh([[0, c], [c, d]])[1]
    slope_d = (top_level(delta + step, v) - top_level(delta - step, v)) / (2 * step)
    slope_v = (top_level(delta, v + step) - top_level(delta, v - step)) / (2 * step)
    weight = np.linalg.eigh([[0, v], [v, delta]])[1][1, 1]**2
    w = np.sqrt(delta**2 + 4 * v**2)
    assert abs(slope_d - weight) < 1e-6 and abs(weight - (1 + delta / w) / 2) < 1e-10
    assert abs(slope_v - 2 * v / w) < 1e-6
    print(f"{name} at V_rms: level = {top_level(delta, v):.3f} eV,"
          f" slopes = {slope_d:.3f}, {slope_v:.3f}")

# ---------- separating the causes ----------
swap = hafnia.gap(delta_ti)
strong = hafnia.gap(delta_hf, pd_scale=1.3)
assert abs(swap - ti["gap"]) < 0.2 * (hf["gap"] - ti["gap"])
assert abs(strong - hf["gap"]) < 0.2 * (hf["gap"] - ti["gap"])
print("CAUSES")
print(f"gap difference HfO2 - TiO2 = {hf['gap'] - ti['gap']:.4f} eV")
print(f"HfO2 hopping with TiO2 delta: gap = {swap:.4f} eV")
print(f"HfO2 with pd hopping x 1.3: gap = {strong:.4f} eV")

# ---------- why the Hf d level is higher ----------
print("ORIGIN OF THE D-LEVEL ORDER (formal ions)")
ion = {}
for symbol in ("Ti", "Hf"):
    frozen, relaxed = ion_d_level(symbol)
    assert -1e-4 < frozen - relaxed < 3.0    # relaxation can only lower the energy
    ion[symbol] = relaxed
    print(f"{symbol}4+ empty d level = {frozen:.2f} eV, relaxed = {relaxed:.2f} eV")
lattice_step = {}
for symbol, crystal in (("Ti", rutile()), ("Hf", monoclinic())):
    value = site_step(crystal, 1.0)
    assert abs(value - site_step(crystal, 1.3)) < 1e-5
    lattice_step[symbol] = value
    print(f"{symbol}O2 lattice step, cation minus O = {value:.2f} eV")
ion_change = ion["Hf"] - ion["Ti"]
lattice_change = lattice_step["Hf"] - lattice_step["Ti"]
assert ion_change > 0 and ion_change + lattice_change > 0
print(f"ion part of delta change = {ion_change:.2f} eV")
print(f"lattice part of delta change = {lattice_change:.2f} eV")
print(f"sum, ionic estimate = {ion_change + lattice_change:.2f} eV")

# ---------- neglected effects ----------
print("NEGLECTED EFFECTS")
extended = {}
for name, oxide, delta in (("TiO2", titania, delta_ti), ("HfO2", hafnia, delta_hf)):
    base = results[name]["gap"]
    pp_shift = oxide.gap(delta, use_pp=1) - base
    dd_shift = oxide.gap(delta, use_dd=1) - base
    extended[name] = oxide.gap(delta, use_pp=1, use_dd=1)
    print(f"{name}: O-O shift = {pp_shift:.3f} eV, M-M shift = {dd_shift:.3f} eV")
    print(f"{name}: gap with both = {extended[name]:.3f} eV")
assert extended["HfO2"] > extended["TiO2"]
print(f"Hf spin-orbit: xi = {spin_orbit_hf:.2f} eV,"
      f" largest lowering = {1.5 * spin_orbit_hf:.2f} eV")
print(f"thermal: {gap_slope * 1e3:.2f} meV/K (rough), narrowing at"
      f" {temperature:.0f} K = {gap_slope * temperature:.2f} eV")
print("every check passed")
```

Running it gives:

```
INPUTS (rough)
TiO2 delta = 4.00 eV
TiO2 pd sigma, pi = -2.20, 1.10 eV at 0.195 nm
TiO2 dd sigma = -0.40 eV at 0.296 nm
HfO2 delta = 6.50 eV
HfO2 pd sigma, pi = -2.40, 1.20 eV at 0.212 nm
HfO2 dd sigma = -0.50 eV at 0.345 nm
O-O pp sigma, pi = 0.50, -0.10 eV at 0.280 nm
P-D MODEL
TiO2: mean bond length = 0.1958 nm
TiO2: V_min = 0.0000 eV, V_rms = 2.911 eV
TiO2: gap = 4.0000 eV, edge lift = -0.0000 eV
TiO2: mean lift = 1.376 eV, mean O weight = 0.175
HfO2: mean bond length = 0.2144 nm
HfO2: V_min = 0.1324 eV, V_rms = 3.397 eV
HfO2: gap = 6.5027 eV, edge lift = 0.0027 eV
HfO2: mean lift = 1.339 eV, mean O weight = 0.129
cubic HfO2: mean bond length = 0.2200 nm
cubic HfO2: V_min = 0.0000 eV, V_rms = 3.268 eV
cubic HfO2: gap = 6.5000 eV, edge lift = -0.0000 eV
cubic HfO2: mean lift = 1.244 eV, mean O weight = 0.120
TiO2: unmixed d states at k=0 = 4 of 10
cubic HfO2: unmixed d states at k=0 = 2 of 5
TiO2 at V_rms: level = 5.532 eV, slopes = 0.783, 0.824
HfO2 at V_rms: level = 7.951 eV, slopes = 0.846, 0.723
CAUSES
gap difference HfO2 - TiO2 = 2.5027 eV
HfO2 hopping with TiO2 delta: gap = 4.0044 eV
HfO2 with pd hopping x 1.3: gap = 6.5046 eV
ORIGIN OF THE D-LEVEL ORDER (formal ions)
Ti4+ empty d level = -41.55 eV, relaxed = -42.48 eV
Hf4+ empty d level = -31.72 eV, relaxed = -32.02 eV
TiO2 lattice step, cation minus O = 70.63 eV
HfO2 lattice step, cation minus O = 66.30 eV
ion part of delta change = 10.47 eV
lattice part of delta change = -4.33 eV
sum, ionic estimate = 6.14 eV
NEGLECTED EFFECTS
TiO2: O-O shift = -1.409 eV, M-M shift = -0.813 eV
TiO2: gap with both = 1.747 eV
HfO2: O-O shift = -1.035 eV, M-M shift = -1.404 eV
HfO2: gap with both = 4.083 eV
Hf spin-orbit: xi = 0.20 eV, largest lowering = 0.30 eV
thermal: 0.50 meV/K (rough), narrowing at 300 K = 0.15 eV
every check passed
```
